# Schottky equilibrium with impurity–vacancy association in SrCl2-doped NaCl

## Problem

A NaCl crystal contains 10 ppm of SrCl2: a fraction \(c=10^{-5}\) of the cation sites holds Sr. Each Sr²⁺ on a Na⁺ site has charge \(+e\) relative to the perfect lattice, and a cation vacancy has \(-e\). The two attract and can form a neutral nearest-neighbour pair. The crystal also creates cation and anion vacancies together, as Schottky defects.

Take the rough, NaCl-like values \(h_S=2.4\) eV and \(s_S=9k\) for the Schottky enthalpy and entropy, and \(h_A=0.6\) eV for the pair binding energy, positive for attraction. Find the site fraction \(x\) of free cation vacancies, those with neither a Sr ion on a nearest cation site nor an anion vacancy next to them, between 400 K and 1050 K. Locate the intrinsic, extrinsic and associated regimes, and find the slope of \(\ln x\) against \(1/kT\) in each. Then repeat the location for 200 ppm.

Assume full equilibrium, all Sr dissolved, temperature-independent enthalpies, no vibrational entropy of association, and defects so dilute that they mix ideally.

## A tempting solution

Treat the processes one at a time. Schottky defects alone give \(x=\sqrt{K_S}\), with \(K_S=\exp(s_S/k-h_S/kT)\). The dopant alone gives \(x=c\), because each Sr needs one vacancy to compensate its charge. When nearly all Sr is paired, breaking up pairs gives \(x=\sqrt{c/K_A}\), where \(K_A=12\exp(h_A/kT)\) is the association constant. These laws are correct limits, as shown below.

Now join them where they meet. The condition \(\sqrt{K_S}=c\) means \(s_S/k-h_S/kT_1=2\ln c\), so

\[
T_1=\frac{h_S}{s_S-2k\ln c}=\frac{2.4\ \text{eV}}{k\,(9+23.03)}=870\ \text{K}.
\]

The condition \(\sqrt{c/K_A}=c\) means \(K_Ac=1\), so

\[
T_2=\frac{h_A}{k\ln[1/(12c)]}=\frac{0.6\ \text{eV}}{9.03\,k}=771\ \text{K}.
\]

The conclusion is that \(x\) stays at \(10^{-5}\), with zero slope, from 771 K to 870 K.

## Where it fails

Test this at 800 K, inside the supposed plateau. There \(K_A=7.23\times10^{4}\), so \(K_Ac=0.72\). This number is the ratio of paired to free Sr that \(x=c\) would imply. It is not small, so the assumption that all Sr is free contradicts itself.

The fault is to read a meeting point of two limiting laws as the edge of a region where one of them holds. At \(T_2\) the neglected term equals the retained one. A law holds only well away from its meeting points, and these two are just 100 K apart.

At 200 ppm the same formulas give \(T_1=1070\) K and \(T_2=1154\) K. The extrinsic range would then begin above the temperature at which it ends. Both processes have to be solved together.

## The coupled equilibrium

Let \(y\), \(s\) and \(p\) be the site fractions of anion vacancies, free Sr and pairs. Consider \(N\) cation sites, \(N\) anion sites and \(N_{\rm Sr}=cN\) Sr ions. With \(n_p\) pairs and \(n_y\) anion vacancies, neutrality fixes the number of free cation vacancies,

\[
n_x=N_{\rm Sr}-n_p+n_y .
\]

A cation site has 12 nearest cation neighbours, so each pair has 12 orientations. A free vacancy must avoid the Sr site and these 12 neighbours. The number of arrangements is

\[
W=\binom{N}{N_{\rm Sr}}\binom{N_{\rm Sr}}{n_p}12^{\,n_p}\binom{N-13N_{\rm Sr}}{n_x}\binom{N}{n_y}.
\]

The free energy to minimize is \(G=n_y(h_S-Ts_S)-n_ph_A-kT\ln W\). Adding one object to \(\binom{M}{n}\) changes its logarithm by \(\ln[(M-n)/(n+1)]\), which is close to \(\ln(M/n)\) when \(1\ll n\ll M\). The blocked sites change \(M\) by a relative amount \(13c=1.3\times10^{-4}\), which is dropped.

First add one Schottky defect. Both \(n_y\) and \(n_x\) rise by one, and at the minimum \(G\) does not change:

\[
0=h_S-Ts_S-kT\left(\ln\frac1x+\ln\frac1y\right)
\quad\Rightarrow\quad xy=K_S .
\]

Next form one pair. Now \(n_p\) rises by one and \(n_x\) falls by one:

\[
0=-h_A-kT\left(\ln\frac sp+\ln12-\ln\frac1x\right).
\]

The bracket is \(\ln(12sx/p)\), and it must equal \(-h_A/kT\). Hence

\[
p=K_A\,s\,x,\qquad K_A=12\,e^{h_A/kT}.
\]

Neutral pairs of a cation and an anion vacancy may also form. They carry no charge and leave \(xy=K_S\) unchanged for the isolated vacancies. They therefore do not alter \(x\), which by definition leaves out the vacancies bound in such pairs; \(y\) likewise counts only isolated anion vacancies.

Conservation of Sr reads \(c=s+p=s(1+K_Ax)\). Neutrality reads \(x=y+s\). Inserting \(y=K_S/x\) and \(s=c/(1+K_Ax)\) gives

\[
x-\frac{K_S}{x}=\frac{c}{1+K_Ax}. \tag{1}
\]

For \(x>0\) the left side rises from \(-\infty\) to \(+\infty\), while the right side falls. There is therefore one positive root. Multiplying by \(x(1+K_Ax)\) and collecting powers gives the cubic

\[
K_Ax^3+x^2-(K_SK_A+c)\,x-K_S=0 .
\]

The use of mean concentrations was tested by summing over all \(n_p\) and over \(n_y\) up to 3000, with weights \(W\) and the Boltzmann factor, for \(4\times10^7\) cation sites and 400 Sr. The mean number of free vacancies was 32.9, 336.4 and 1667.3 at 500, 820 and 950 K. Equation (1) gives 33.1, 336.5 and 1667.7.

At 800 K, \(K_S=6.16\times10^{-12}\), and the root for 10 ppm is \(x=7.36\times10^{-6}\). To check it, \(K_Ax=0.532\), so \(s=10^{-5}/1.532=6.53\times10^{-6}\). Also \(y=K_S/x=0.84\times10^{-6}\), and \(s+y\) returns \(x\). The density is \(1.7\times10^{17}\) cm⁻³ for a lattice constant of 0.56 nm. The tempting answer \(x=c\) is 36% too high relative to this root.

## What the three regimes mean

Multiply (1) by \(x\):

\[
x^2=K_S+\frac{cx}{1+K_Ax}. \tag{2}
\]

If \(K_S\) dominates, \(x=I\equiv\sqrt{K_S}\): intrinsic. If the dopant term dominates and \(K_Ax\ll1\), then \(x=c\): extrinsic. If it dominates and \(K_Ax\gg1\), then \(x=A\equiv\sqrt{c/K_A}\): associated. The three laws combine into

\[
x\approx R=\max\,[\,I,\ \min(c,A)\,]. \tag{3}
\]

The error of this rule has a bound. Let \(\varphi=(1+\sqrt5)/2=1.618\), the positive root of \(u^2=u+1\). Let \(x_0\) be the root of (1) at \(K_S=0\), so that \(x_0+K_Ax_0^2=c\). Raising \(K_S\) lowers the left side of (1) and moves the root up, so \(x\ge x_0\). Equation (2) also gives \(x\ge I\).

**Case \(A\ge c\)**, equivalent to \(K_Ac\le1\). Here \(R=\max(I,c)\). From (2), \(x^2\le I^2+cx\le R^2+Rx\), hence \(x\le\varphi R\). With \(u=x_0/c\), the equation for \(x_0\) becomes \(u+K_Ac\,u^2=1\). Thus \(u+u^2\ge1\), which requires \(u\ge1/\varphi\).

**Case \(A<c\).** Here \(R=\max(I,A)\). Since \(cx/(1+K_Ax)\le c/K_A=A^2\), equation (2) gives \(x^2\le I^2+A^2\le2R^2\), and \(\sqrt2<\varphi\). With \(u=x_0/A\) and \(K_AA^2=c\), the equation for \(x_0\) becomes \((A/c)u+u^2=1\). Again \(u+u^2\ge1\), so \(u\ge1/\varphi\).

In both cases \(R/\varphi\le x\le\varphi R\). A random scan of the constants gave \(x/R\) between 0.6185 and 1.6175. The three-line picture is thus a sound guide to the size of \(x\), but it says little about the slope.

## The slope

Let \(\beta=1/kT\) and define the local Arrhenius energy \(E=-d\ln x/d\beta\). From their definitions, \(d\ln K_S=-h_S\,d\beta\) and \(d\ln K_A=h_A\,d\beta\). Let \(\theta=p/c=K_Ax/(1+K_Ax)\) be the paired fraction of Sr. The differentials of the three terms in \(x-y=s\) are

\[
dx=x\,d\ln x,\qquad dy=y\,(d\ln K_S-d\ln x),
\]
\[
ds=-s\theta\,(d\ln K_A+d\ln x).
\]

Setting \(dx-dy=ds\) and collecting \(d\ln x\) gives

\[
(x+y+s\theta)\,d\ln x=y\,d\ln K_S-s\theta\,d\ln K_A ,
\]
\[
E=\frac{y\,h_S+s\theta\,h_A}{x+y+s\theta}. \tag{4}
\]

For positive \(h_S\) and \(h_A\), \(E\) is positive, so \(x\) rises with temperature throughout. In the intrinsic limit \(y=x\) and \(s\) is negligible, so \(E=h_S/2=1.2\) eV. In the associated limit \(s=x\), \(\theta=1\) and \(y\) is negligible, so \(E=h_A/2=0.3\) eV. In the extrinsic limit \(y/x\) and \(\theta\) both vanish, and \(E=0\).

At 800 K, in units of \(10^{-6}\), \(s\theta=6.53\times0.347=2.27\), and

\[
E=\frac{0.84\times2.4+2.27\times0.6}{7.36+0.84+2.27}\ \text{eV}=0.32\ \text{eV}.
\]

The supposed plateau is steeper here than the associated limit. Anion vacancies number only 11% of the free cation vacancies, yet they supply more than half of the numerator because \(h_S\) is four times \(h_A\).

For 10 ppm the solution is:

| T (K) | x | θ | E (eV) |
|---|---|---|---|
| 400 | 1.5×10⁻⁷ | 0.98 | 0.30 |
| 600 | 2.4×10⁻⁶ | 0.76 | 0.26 |
| 700 | 4.6×10⁻⁶ | 0.54 | 0.21 |
| 800 | 7.4×10⁻⁶ | 0.35 | 0.32 |
| 900 | 2.1×10⁻⁵ | 0.36 | 0.96 |
| 1000 | 8.3×10⁻⁵ | 0.51 | 1.16 |

The smallest \(E\) is 0.20 eV, at 736 K. The position of such a minimum can be estimated when the doping is low enough for a good plateau. Then \(x\approx s\approx c\), \(y/c\approx K_S/c^2\) and \(\theta\approx K_Ac\). To first order in these small quantities,

\[
E\approx\frac{K_S}{c^2}\,h_S+K_Ac\,h_A .
\]

Setting the derivative with respect to \(\beta\) to zero gives \(h_S^2K_S/c^2=h_A^2K_Ac\). At the minimum, \(K_S/c^2\) is therefore only \((h_A/h_S)^2=1/16\) of \(K_Ac\), so the minimum lies nearer the associated side than the point where these two quantities are equal. The value 1/16 is approached only at very low doping: at the exact minimum the ratio is 0.047 for 0.01 ppm and 0.012 for 1 ppm. At 10 ppm the two quantities are not both small, and the estimate fails: it would put the minimum at about 790 K, above \(T_2\), while the full solution puts it at 736 K, below \(T_2\).

The minimum falls to 0.13 eV at 1 ppm. Reaching 0.05 eV takes a doping of about 0.03 ppm. With these parameters, the extrinsic regime at 10 ppm is a bend between two slopes.

The paired fraction passes through a minimum between 800 K and 900 K and then grows again. Since \(\theta\) increases with \(K_Ax\), and \(d\ln(K_Ax)/d\beta=h_A-E\), heating breaks up pairs while \(E<h_A\) and increases pairing once \(E>h_A\). Schottky vacancies then become available faster than the binding weakens. At 1000 K half the Sr is paired, but \(x\) is close to intrinsic. "Associated regime" therefore means that pair dissociation controls \(x\); a large \(\theta\) alone is not enough.

## When the extrinsic interval disappears

The interval between \(T_2\) and \(T_1\) closes when \(K_S=c^2\) and \(K_Ac=1\) hold together, hence when \(K_A\sqrt{K_S}=1\). The logarithm of this condition is

\[
\ln12+\frac{s_S}{2k}-\frac{h_S/2-h_A}{kT^*}=0 ,
\]
\[
T^*=\frac{h_S/2-h_A}{k\ln12+s_S/2}=\frac{0.6\ \text{eV}}{k\,(2.485+4.5)}=997\ \text{K}.
\]

The doping there is \(c^*=\sqrt{K_S(T^*)}=77\) ppm. For \(h_A<h_S/2\), \(K_A\sqrt{K_S}\) rises with temperature. Below \(c^*\), \(T_1\) lies below \(T^*\), so \(K_Ac<1\) at \(T_1\). Because \(K_A\) falls on heating, \(T_2<T_1\), and the interval exists. Above \(c^*\) the order is reversed.

At the closing point, put \(x=cu\), \(K_S=c^2\) and \(K_A=1/c\) into the cubic and divide by \(c^2\):

\[
u^3+u^2-2u-1=0 .
\]

With \(u=z+1/z\) the left side becomes \(z^3+z^2+z+1+z^{-1}+z^{-2}+z^{-3}\), which vanishes for \(z=e^{2\pi i/7}\). So \(u=2\cos(2\pi/7)=1.247\): all three lines meet at \(c\), and the true concentration is 25% higher.

Above \(c^*\) the associated line meets the intrinsic line directly. Then \(K_SK_A=c\), whose logarithm gives

\[
T_3=\frac{h_S-h_A}{s_S+k\ln(12/c)} .
\]

For 200 ppm this is \(1.8\ \text{eV}/[k(9+11.0)]=1044\) K, near the rough melting temperature of 1070 K. There is no extrinsic interval, and \(x\) stays within 30% of \(A\) from 600 K up to \(T_3\). The slope leaves the associated value well before that: \(E\) is 0.31 eV at 900 K, 0.44 eV at 950 K, 0.67 eV at 1000 K and 0.87 eV at \(T_3\). If \(K_Ax\gg1\), equation (2) becomes \(x^2=K_S+c/K_A\), and \(x=\sqrt2\,I\) at \(T_3\). Here \(K_Ax=1.8\), so that limit is only roughly approached.

The location for 10 ppm can now be stated properly. Dissociation of pairs controls \(x\) well below 771 K, Schottky formation controls it well above 870 K, and between them no single law describes the slope.

## Comparison with real crystals

The energies are rough typical values for NaCl. For point charges in a medium of dielectric constant \(\varepsilon=6\), the Gaussian expression \(e^2/\varepsilon r\) gives a pair energy of 0.61 eV, consistent with the chosen \(h_A\). But \(\varepsilon\) rises on heating, which weakens the binding. With \(\varepsilon=7\) the expression gives 0.52 eV, and \(x\) at 800 K for 10 ppm would be \(9.0\times10^{-6}\) instead of \(7.4\times10^{-6}\). The closing point is also sensitive to \(h_A\): with \(h_A=0.55\) eV and the rest fixed, \(c^*\) rises from 77 to 226 ppm and \(T^*\) to 1080 K.

Near 1000 K the largest neglected effect sized here is Coulomb screening. A defect's potential outside a closest distance \(R\) is \(e\,e^{-\kappa(r-R)}/[\varepsilon r(1+\kappa R)]\) in the linear theory. With \(n\) cation sites per volume and \(x+y+s=2x\) charged defects per site, \(\kappa^2=8\pi nxe^2/(\varepsilon kT)\). Subtracting the bare \(e/\varepsilon R\) at \(r=R\) leaves the potential of the surrounding cloud, \(-e\kappa/[\varepsilon(1+\kappa R)]\). Charging the defect from zero gives half the product of charge and potential, so its activity coefficient obeys

\[
\ln\gamma=-\frac{e^2\kappa}{2\varepsilon kT(1+\kappa R)} .
\]

Then \(xy\gamma^2=K_S\) and \(p=K_A\gamma^2sx\). With \(R=0.56\) nm, 10 ppm and fixed energies, screening raises \(x\) by 15% at 500 K, 13% at 800 K and 67% at 1000 K, relative to the ideal solution. These are estimates only: at \(r=R\) the potential energy of a neighbouring defect is 4 to 10 times \(kT\), outside the strict range of the linear theory. The nonlinear Poisson–Boltzmann equation, with the cloud potential integrated over the charging of the defect (the factor one half no longer applies), gives about 29%, 15% and 80%. All these figures hold \(\varepsilon\) at 6, although it rises on heating; with \(\varepsilon=8\) the linear shift at 1000 K is 37%. Near melting, the ideal intrinsic branch may therefore be too low by a factor of about 1.5 (\(\varepsilon=8\)) to 2 (\(\varepsilon=6\)). Its slope changes as well: at 1000 K the linear theory raises \(E\) from 1.16 to about 1.39 eV for \(\varepsilon=6\) and 1.29 eV for \(\varepsilon=8\), so a measured high-temperature slope should not be read directly as \(h_S/2\) plus migration. Energies fitted to data with the ideal model would already contain part of this shift.

Screening also moves the closing point. It favours free defects over pairs and so raises both \(T^*\) and \(c^*\). With the energies held fixed and \(\kappa\) evaluated at the true concentration \(x=1.247c\), the linear theory puts the closing point at about 1170 K for \(\varepsilon=6\), above the melting temperature, and at about 1070 K and 320 ppm for \(\varepsilon=8\), right at it. Evaluating \(\kappa\) at \(x=c\) instead gives 1145 K, and 1060 K with about 270 ppm. If the binding also followed \(e^2/\varepsilon r\), it would be only 0.45 eV at \(\varepsilon=8\), and the closing point would again lie above melting. The 77 ppm threshold and the missing extrinsic interval at 200 ppm are therefore results of the ideal model, and should not be read as predictions for real NaCl.

Six second-neighbour sites can also bind a vacancy. If they bound it as strongly as the first shell, the site fraction of free vacancies, now meaning those outside both shells, would be lower than the \(x\) found above by 18% at 500 K and 9% at 800 K.

Cooling sets another limit. With a rough migration energy \(h_m=0.7\) eV, an attempt rate of \(10^{13}\) s⁻¹ and diffusion-limited capture within \(e^2/\varepsilon kT\), small departures from pairing equilibrium take about an hour to decay near 300 K. If all defects start free at that temperature, half the Sr is paired within about 7 s, but \(x\) needs hours to come close to its equilibrium value. The temperature at which \(x\) stops following equilibrium therefore depends on the cooling rate. Anion vacancies must also find surfaces or dislocations while cooling; that delay is not estimated here.

SrCl2 may precipitate as well. If \(g\) is the free energy to dissolve it into a free Sr and a free vacancy, saturation means \(sx=e^{-g/kT}\). At 500 K the Sr stays dissolved only if \(g<-kT\ln(sx)=1.2\) eV. Otherwise, with \(y\) negligible, \(x=s=e^{-g/2kT}\), and the associated law no longer applies.

These slopes matter when ionic conductivity \(\sigma\) is used to find \(h_m\). If cation vacancies carry the current, \(\sigma T\) is proportional to \(x\,e^{-h_m/kT}\), and its Arrhenius energy is \(h_m+E\). In this model at 10 ppm, taking the flattest part of the curve as pure migration would overestimate \(h_m\) by 0.20 eV. The error depends on the fixed binding energy: if \(\varepsilon\) rose linearly from 6 at 300 K to 8 at 1000 K and the binding followed \(e^2/\varepsilon r\), it would be about 0.12 eV. The numerical output below lists the values for the other dopings and temperatures.

## Values computed for the example and the checks

```
Inputs (rough): h_S 2.4 eV, s_S 9.0 k, h_A 0.6 eV
Lattice constant 0.56 nm, dielectric constant 6.0
Neighbours: first shell 12, second shell 6
Cation sites: 2.278e+22 cm^-3
Sr density at 10 ppm: 2.278e+17 cm^-3
Coulomb pair energy e^2/(eps r): 0.606 eV
Partition sum, 10 ppm: T (K), mean count, formula count
  500  32.87  33.10
  820  336.39  336.54
  950  1667.28  1667.69
Random scan x/rule: min 0.6185, max 1.6175
Golden ratio 1.6180, inverse 0.6180
Boundaries: c (ppm), T1 (K), T2 (K)
  1  760.3  614.5
  10  869.6  771.2
  200  1069.8  1154.2
Direct boundary T3 at 200 ppm: 1044.3 K
KA*x at that T3: 1.76
Triple point: T* 996.8 K, c* 77.1 ppm
x/c at triple point: 1.24698
With h_A 0.55 eV: T* 1079.9 K, c* 225.9 ppm
10 ppm: T (K), x, y, paired fraction, E (eV)
  400  1.504e-07  3.110e-20  0.9850  0.298
  500  8.275e-07  6.309e-15  0.9172  0.287
  600  2.403e-06  2.337e-11  0.7597  0.259
  700  4.635e-06  9.190e-09  0.5374  0.212
  800  7.363e-06  8.361e-07  0.3473  0.322
  900  2.065e-05  1.427e-05  0.3620  0.957
  1000  8.312e-05  7.825e-05  0.5131  1.155
  1050  1.586e-04  1.545e-04  0.5907  1.180
800 K: KS 6.156e-12, KA 7.228e+04
800 K: free vacancies 1.677e+17 cm^-3
Smallest E: c (ppm), E (eV), at T (K)
  1  0.133  664
  10  0.202  736
  200  0.263  822
Doping for smallest E of 0.05 eV: 0.0336 ppm
Neglected, 10 ppm: T (K), screening (%), kappa*R, 2nd shell (%)
  500  +15.3  0.031  -17.7
  800  +12.7  0.072  -8.9
  1000  +66.6  0.263  -0.6
(2nd shell taken as strongly bound as the first)
Site blocking, relative size: 1.3e-04
Migration inputs (rough): 0.7 eV, 1e+13 1/s
Association takes 1 hour at: 301 K
Dissolved at 500 K if solution energy < 1.207 eV
```
